# Hubbard local field and impurity-limited mobility in a dilute GaAs electron gas

## Problem

A two-dimensional electron gas in GaAs, of areal density $n$, is scattered by fixed charges $\pm e$ at random, uncorrelated positions. Treat the gas as a sheet of zero thickness at $T=0$, with one valley and two equally filled spin states. Screening is linear and scattering is taken in the Born approximation. The random-phase approximation (RPA) lets each electron respond to the average density of the others.

1. Derive the Hubbard local field $G(q)$, which corrects the RPA for the exchange hole around each electron, and find the impurity potential that an electron feels.
2. Derive the mobility, and bound the ratio $\mu_H/\mu_{RPA}$ of the Hubbard to the RPA mobility for any distribution of impurity distances. Examine strong screening, weak screening and remote impurities.
3. Evaluate both mobilities for $n=2\times10^{10}\ \mathrm{cm^{-2}}$, mass $m=0.067\,m_e$, relative permittivity 12.9 and a uniform charged background $N_B=10^{14}\ \mathrm{cm^{-3}}$. Judge how far the result can be trusted.

## Solution

### 1. The exchange hole and the local field

SI units are used, and $\varepsilon$ is the full permittivity of GaAs. The Coulomb energy of two electrons in the plane has the transform $v(q)=e^2/(2\varepsilon q)$, so $q\,v(q)=e^2/2\varepsilon$ does not depend on $q$.

In the RPA, a density disturbance $\delta n(\mathbf r')$ exerts on an electron at $\mathbf r$ the force $-\int\nabla v(\mathbf r-\mathbf r')\,\delta n(\mathbf r')\,d^2r'$. The other electrons, however, avoid this one. We assume that the avoidance is that of the uniform gas, and replace $\nabla v$ by $g\nabla v$, where $g$ is the pair distribution function,

$$g(\mathbf r)-1=\frac1n\int\!\frac{d^2p}{(2\pi)^2}\,[S(p)-1]\,e^{i\mathbf p\cdot\mathbf r},$$

and $S$ is the structure factor. A product in space is a convolution in wave number, so the transform of $g\nabla v$ is

$$i\mathbf q\,v(q)+\frac1n\int\!\frac{d^2p}{(2\pi)^2}[S(p)-1]\,i(\mathbf q-\mathbf p)\,v(|\mathbf q-\mathbf p|).$$

By symmetry it points along $\mathbf q$. Call it $i\mathbf q\,v(q)[1-G(q)]$, take the component along $\hat{\mathbf q}$ and divide by $i\,q\,v(q)=ie^2/2\varepsilon$:

$$G(q)=\frac1n\int\!\frac{d^2p}{(2\pi)^2}\,[1-S(p)]\;\frac{\hat{\mathbf q}\cdot(\mathbf q-\mathbf p)}{|\mathbf q-\mathbf p|}.$$

For free electrons only equal spins avoid each other, and with Fermi occupations $f_{\mathbf k}$

$$1-S(p)=\frac2n\int\!\frac{d^2k}{(2\pi)^2}f_{\mathbf k}f_{\mathbf k+\mathbf p}.$$

This is the distribution of the difference $\mathbf p$ of two independent points in the Fermi disc. Its total weight is $\frac1n\int\frac{d^2p}{(2\pi)^2}(1-S)=\frac{2}{n^2}\left(\frac n2\right)^2=\frac12$. Hence $G$ is one half of the average of $\hat{\mathbf q}\cdot(\mathbf q-\mathbf p)/|\mathbf q-\mathbf p|$.

Hubbard's form follows if the numerator and the squared denominator are averaged separately. Since $\langle\mathbf p\rangle=0$, the numerator gives $q$. The mean square radius of a disc is $k_F^2/2$ and the two points are independent, so $\langle p^2\rangle=2\cdot k_F^2/2=k_F^2$ and $\langle|\mathbf q-\mathbf p|^2\rangle=q^2+k_F^2$. Therefore

$$\boxed{G(q)=\frac{q}{2\sqrt{q^2+k_F^2}}},\qquad k_F=\sqrt{2\pi n}.$$

The separate averaging is an approximation. At $q=2k_F$ it gives 0.447, while the full average gives 0.465. At small $q$ the slopes of $G$ against $q/k_F$ are 0.500 and 0.424.

A third slope comes from the exchange energy. Per electron this is $\frac12\int\frac{d^2p}{(2\pi)^2}v(S-1)=-\frac{4}{3\pi}\frac{e^2k_F}{4\pi\varepsilon}$, which uses $S=\frac2\pi(\arcsin t+t\sqrt{1-t^2})$ with $t=p/2k_F\le1$, and $\int_0^1(1-S)\,dt=4/3\pi$. Multiplied by $n$, it varies as $n^{3/2}$, and its second derivative in $n$ is $-\frac{e^2}{4\pi\varepsilon}\frac{2}{k_F}$. For a slowly varying disturbance this must equal $-v(q)G(q)$, which gives $G=q/(\pi k_F)$, a slope of 0.318. By the standard of the exchange energy, Hubbard's field is thus too large at long wavelengths.

### 2. The potential felt by an electron

An external potential energy $V$ induces $\delta n=-\Pi U$, where $U$ is the energy felt by an electron:

$$U=V+v(1-G)\,\delta n\quad\Rightarrow\quad U=\frac{V}{1+v\Pi(1-G)}.$$

The static polarizability of free electrons, as a principal value, is

$$\Pi(q)=2\int\!\frac{d^2k}{(2\pi)^2}\frac{2f_{\mathbf k}}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}},\qquad E_{\mathbf k+\mathbf q}-E_{\mathbf k}=\frac{\hbar^2}{m}\Big(\frac{q^2}{2}+kq\cos\varphi\Big).$$

The principal value of $\int_0^{2\pi}d\varphi/(a+b\cos\varphi)$ is zero for $b>a>0$ and $2\pi/\sqrt{a^2-b^2}$ for $a>b$. Only $k<q/2$ contributes, and for $q\le2k_F$ all these states are filled:

$$\Pi=\frac{2m}{\pi\hbar^2}\int_0^{q/2}\!\frac{k\,dk}{q\sqrt{q^2/4-k^2}}=\frac{2m}{\pi\hbar^2}\cdot\frac1q\cdot\frac q2=\frac{m}{\pi\hbar^2}.$$

Elastic scattering on the Fermi circle needs no larger $q$. Thus $v\Pi=q_s/q$ with $q_s=2/a_B$ and $a_B=4\pi\varepsilon\hbar^2/(me^2)$. A charge at distance $d$ from the plane gives, up to its sign,

$$U(q)=\frac{e^2}{2\varepsilon}\,\frac{e^{-qd}}{q+q_s[1-G(q)]}.$$

An external test charge has no exchange hole and would feel $V+v\,\delta n=U\,(1-q_sG/q)$ instead. That potential does not scatter the electrons and must not be used for the mobility.

### 3. The mobility

In an electric field the distribution on the Fermi circle shifts in proportion to the cosine of the angle to the field. Scattering through $\theta$ keeps the fraction $\cos\theta$ of this shift on average, so each event counts with $1-\cos\theta$. For uncorrelated impurities the squared potentials add. Let $W(q)$ be the sum of $e^{-2qd}$ over impurities per unit area. The golden rule gives

$$\frac1\tau=\frac{2\pi}{\hbar}\int\!\frac{d^2k'}{(2\pi)^2}\Big(\frac{e^2}{2\varepsilon}\Big)^2\frac{W(q)\,(1-\cos\theta)}{[q+q_s(1-G)]^2}\,\delta(E_{k'}-E_F).$$

The radial integral is $\int k'dk'\,\delta(E_{k'}-E_F)=m/\hbar^2$, the two half circles are equal, and $e^2/2\varepsilon=\pi\hbar^2q_s/m$. Therefore

$$\boxed{\frac1\tau=\frac{\pi\hbar}{m}\,q_s^2\int_0^\pi\!d\theta\,\frac{(1-\cos\theta)\,W(q)}{[q+q_s(1-G)]^2}},\qquad q=2k_F\sin\frac\theta2,\qquad \mu=\frac{e\tau}{m}.$$

A sheet of density $N$ has $W=Ne^{-2qd}$. A uniform background on both sides has $W=N_B\int_{-\infty}^{\infty}e^{-2q|z|}dz=N_B/q$.

**The bound.** At each angle, the RPA integrand divided by the Hubbard integrand is

$$\Big[\frac{q+q_s(1-G)}{q+q_s}\Big]^2=\Big[1-\frac{q_sG}{q+q_s}\Big]^2 .$$

For $q>0$ this is below 1 and above $(1-G)^2$. Since $G$ rises with $q$, it is at most $G(2k_F)=1/\sqrt5$. The integrands are positive, so the same limits hold for the integrals, whatever $W$ is:

$$\boxed{0.306\approx\Big(1-\frac1{\sqrt5}\Big)^2<\frac{\mu_H}{\mu_{RPA}}<1}.$$

Within this model the correction lowers the mobility by less than a factor of 3.27. The reason is that the exchange hole weakens the force between electrons. The induced density is in fact larger than in the RPA, since $\delta n=-\Pi U$ and $U$ is larger. But each electron feels only the fraction $1-G$ of the force from this density, so more of the impurity potential is left unscreened.

**Strong and weak screening.** For $q_s\gg k_F$ the ratio tends to 0.329 for a sheet in the plane and to 0.343 for the background. For $q_s\ll k_F$, the inequality $G<q/2k_F$ gives $q_sG/(q+q_s)<q_s/2k_F$, so the ratio tends to 1. With $r_s=1/(a_B\sqrt{\pi n})$ one has $q_s/k_F=\sqrt2\,r_s$, which makes low density the strongly screened side.

**Remote sheet.** If $d$ far exceeds both $1/k_F$ and $1/q_s$, only small $q$ matters. There $(1-\cos\theta)\,d\theta\propto q^2dq$, and the correction multiplies the RPA integrand by about $1+2G\approx1+q/k_F$. The weight $q^2e^{-2qd}$ has mean $\langle q\rangle=3/(2d)$, so

$$\frac{\mu_H}{\mu_{RPA}}\simeq1-\frac{3}{2k_Fd}.$$

Distant dopants scatter through small angles, where the local field is small.

### 4. Numbers for the dilute gas

The inputs give $k_F=0.0354\ \mathrm{nm^{-1}}$, $a_B=10.2$ nm, $r_s=3.92$ and $q_s/k_F=5.54$. For backscattering, $q=2k_F$, the denominators that reduce the bare potential are

$$\text{RPA: }1+\frac{5.54}{2}=3.77,\qquad\text{Hubbard: }1+\frac{5.54}{2}(1-0.447)=2.53.$$

The squared ratio is $(2.53/3.77)^2=0.45$. At $q=k_F$ it is $(4.58/6.54)^2=0.49$. The integral over angles gives $\tau=25.0$ ps with the Hubbard field, hence

$$\mu_H=\frac{(1.602\times10^{-19}\ \mathrm C)(25.0\times10^{-12}\ \mathrm s)}{0.067\times9.109\times10^{-31}\ \mathrm{kg}}=66\ \mathrm{m^2/Vs}=6.6\times10^5\ \mathrm{cm^2/Vs}.$$

The RPA gives $1.39\times10^6\ \mathrm{cm^2/Vs}$. The ratio is 0.47: the Hubbard correction lowers the Born mobility by 53 % relative to the RPA.

With the background held fixed, the ratio is 0.65 at $3\times10^{11}\ \mathrm{cm^{-2}}$ and 0.44 at $10^{10}\ \mathrm{cm^{-2}}$. At the example density, a sheet in the plane gives 0.46 and one at 300 nm gives 0.87. The remote formula, with $k_Fd=10.6$, predicts 0.86 for the latter.

### 5. How far the result holds

Each estimate below changes one ingredient and keeps the density, the background and the rest of the model fixed. Their combined effect was not computed.

**Born approximation.** For a charge in the plane, the felt potential at $2k_F$ times the density of states $m/\pi\hbar^2$ is 0.73 in the RPA and 1.09 with the Hubbard field. Neither is small. Scattering phase shifts in the same linearly screened potentials, for charges within $6/k_F$ of the plane, give:

| Charges | RPA, cm²/Vs | Hubbard, cm²/Vs | Ratio |
|---|---|---|---|
| attractive | $1.3\times10^6$ | $1.0\times10^6$ | 0.8 |
| repulsive | $3.99\times10^6$ | $2.16\times10^6$ | 0.54 |

The attractive mobilities change by up to about 1.5 % when the impurity distances are sampled more finely, and are given to two digits. The repulsive values move by up to 0.5 % with the radius at which the potential is cut off. Adding the charges beyond $6/k_F$ lowers the repulsive RPA value to $3.96\times10^6$, and the ratios do not change at the digits shown. With the charge scaled down to 5 % and the two signs averaged, the phase-shift rate agrees with the Born rate to 1.4 %. The differences in the table are therefore effects of the full charge. In these potentials the Born approximation exaggerates the reduction for both signs. They are not the true potentials at full charge, because linear screening itself fails for nearby charges, as discussed below. The large value $k_F\ell=54$, with $\ell$ the mean free path, does not cure this: it concerns interference between different impurities, not the strength of one.

**Correlation.** Hubbard's field contains exchange only. The self-consistent Singwi–Tosi–Land–Sjölander field keeps the force law of section 1 but computes $S$ from the interacting response. It is itself approximate. It gives $G(2k_F)=0.85$ and a Born mobility of $2.5\times10^5\ \mathrm{cm^2/Vs}$, or 0.18 of the RPA value. This lies below the bound, which was derived for Hubbard's $G$. The full exchange hole in the same force law, without correlation, gives 0.46, so Hubbard's separate averaging matters little. The self-consistent field probably overstates the effect of correlation. Its slope at small $q$ is about 0.6, whereas the compressibility with the Tanatar–Ceperley correlation energy requires 0.37. A field $G=Aq/k_F$ taken linear up to $2k_F$, with $A$ fixed by the compressibility, gives a ratio of 0.37 with exchange alone ($A=0.318$) and 0.29 with correlation ($A=0.37$).

**Thickness and temperature.** A Fang–Howard profile of mean depth 15 nm lowers both mobilities and gives a ratio of 0.52. This depth presumes a depletion charge of about $5\times10^{10}\ \mathrm{cm^{-2}}$ that presses the electrons against the interface. Without it, minimizing the Hartree energy gives a mean depth of 30 nm and a ratio of 0.56. Both ratios keep the zero-thickness $G$. If the form factor $F$ of the layer also enters the local field, $G\to G\,F(\sqrt{q^2+k_F^2})/F(q)$, they become 0.55 and 0.60. At 0.3 K, thermal smearing lowers $\mu_H$ by about 3 % and gives a ratio of 0.475.

**The real case.** The parameters are meant as orders of magnitude for a dilute gas in an undoped, gated GaAs heterostructure, where the absence of a doping layer makes background charge a natural source of scattering. Cleaner material has a smaller $N_B$; in the model $\mu\propto1/N_B$ at fixed density, while the ratio is unchanged. If $N_B$ is inferred from a measured mobility by the Born formula, replacing the RPA by the Hubbard field lowers the inferred value to 0.47 of the RPA one. Several assumptions of the model fail at this density. One is weak scattering by nearby charges: at full charge $\mu_H$ rises by a factor of 1.6 for attractive and 3.3 for repulsive centres. Another is the crude local field: the self-consistent field lowers the Born mobility by a factor of 2.7 relative to $\mu_H$, and the linear field fixed by the compressibility with correlation lowers it by about 1.6. A third is linear screening: at a repulsive charge in the plane, the linear response would remove more than six times the density $n$ that is there, and at a distance of $0.5/k_F=14$ nm still more than $n$. Zero thickness is also a poor assumption, since the two depths above lower $\mu_H$ by factors of 1.5 and 1.7 (1.4 and 1.6 with the form factor in $G$). Nonlinear screening, correlated impurity positions and phonons are not included.

Every estimate in this section leaves the Hubbard or improved local-field mobility below its RPA counterpart. The size of the reduction is much less certain, from about 20 % for attractive centres beyond Born to 82 % with the self-consistent field in the Born approximation. The 53 % is the answer of the stated model, not a prediction for a particular sample. The remaining values are in the numerical output.

## Calculated quantities

```
effective mass 0.067 m_e, relative permittivity 12.9
electron density 2.0e+10 cm^-2
charged background 1.0e+14 cm^-3
effective Bohr radius 10.19 nm
Fermi wave number 0.0354 nm^-1
screening wave number qs 0.1963 nm^-1, qs/kF 5.537
r_s 3.92
Fermi energy 0.715 meV, Fermi temperature 8.29 K
exchange hole: weight 0.5000, mean p^2/kF^2 1.0000
slope of G in q/kF: Hubbard 0.5000, full hole 0.4244, exchange compressibility 0.3183
G at q = 1 kF: Hubbard 0.3536, full hole 0.3456, STLS 0.5650
  dielectric function: RPA 6.537, Hubbard 4.580
G at q = 2 kF: Hubbard 0.4472, full hole 0.4654, STLS 0.8520
  dielectric function: RPA 3.769, Hubbard 2.531
lower bound of mu_H/mu_RPA 0.3056, largest reduction 3.273 times
strong-screening ratio: in-plane sheet 0.3287, background 0.3432
mobility RPA 1.3939e+06 cm2/Vs
mobility Hubbard 6.5716e+05 cm2/Vs = 65.72 m2/Vs
ratio Hubbard/RPA 0.4715, reduction 52.9 %
Hubbard transport time 25.03 ps, mean free path 1.533 um
kF times mean free path 54.4
wrong use of test-charge potential 1.5442e+06 cm2/Vs
density scan, same background:
  n 1e+10 cm^-2, r_s 5.54, RPA 8.673e+05, Hubbard 3.814e+05 cm2/Vs, ratio 0.4398
  n 2e+10 cm^-2, r_s 3.92, RPA 1.394e+06, Hubbard 6.572e+05 cm2/Vs, ratio 0.4715
  n 5e+10 cm^-2, r_s 2.48, RPA 2.767e+06, Hubbard 1.450e+06 cm2/Vs, ratio 0.5241
  n 1e+11 cm^-2, r_s 1.75, RPA 4.892e+06, Hubbard 2.795e+06 cm2/Vs, ratio 0.5714
  n 3e+11 cm^-2, r_s 1.01, RPA 1.333e+07, Hubbard 8.725e+06 cm2/Vs, ratio 0.6544
impurity sheet at the example density:
  distance 0 nm, kF d 0.00, ratio Hubbard/RPA 0.4588
  distance 20 nm, kF d 0.71, ratio Hubbard/RPA 0.4787
  distance 100 nm, kF d 3.54, ratio Hubbard/RPA 0.6831
  distance 300 nm, kF d 10.63, ratio Hubbard/RPA 0.8685
full exchange hole: 6.4217e+05 cm2/Vs, ratio to RPA 0.4607
STLS with correlation: 2.4661e+05 cm2/Vs, ratio to RPA 0.1769
thickness, mean depth 15 nm: RPA 8.4536e+05, Hubbard 4.3940e+05 cm2/Vs, ratio 0.5198
at 0.3 K (T/TF 0.0362): RPA 1.3370e+06, Hubbard 6.3517e+05 cm2/Vs, ratio 0.4751
in-plane Born strength at 2kF: RPA 0.735, Hubbard 1.094
phase shifts, attractive: RPA 1.3236e+06, Hubbard 1.0482e+06 cm2/Vs, ratio 0.7920
phase shifts, repulsive: RPA 3.9852e+06, Hubbard 2.1637e+06 cm2/Vs, ratio 0.5429
weak-charge phase-shift rate over Born rate 1.0141
shift on doubling the angular mesh 5.4e-13 %
shift of STLS mobility on refining mesh and cutoff 0.001 %
shift of phase-shift rate, 12 against 17 partial-wave terms 0.021 %
```
